# Hyperbolic-secant tuning of a superparamagnetic junction's switching frequency

Suppose that a small magnetic tunnel junction switches at random, and that a current is known to speed up its escape from one state. It is tempting to raise the current in order to make the junction switch faster. For the junction worked out below, raising the current from 1 to 3 µA shortens the mean dwell in one state from 1.47 to 0.20 ms, yet the number of switching cycles per second falls from 239 to 49. The current that empties one state quickly holds the junction in the other. The frequency depends on both waits, and the tuning curve has to be found from their sum.

## 1. Two equal states and no current

The junction has two states, parallel (P) and antiparallel (AP), named after the relative directions of its two magnetic layers. Thermal agitation carries it from one to the other. Assume that each escape is memoryless: while the junction is in a given state, the probability of leaving during a short time $dt$ is $G\,dt$, however long it has been there. The probability $S(t)$ of still being in that state after a time $t$ then obeys

$$\frac{dS}{dt}=-G\,S,\qquad S(0)=1,\qquad S(t)=e^{-Gt}.$$

The probability density of the dwell time is $-dS/dt$. Integration by parts gives the mean dwell,

$$\tau=\int_0^\infty t\left(-\frac{dS}{dt}\right)dt=\int_0^\infty S\,dt=\frac1G ,$$

because the boundary term $-tS$ vanishes at both ends.

Count one **cycle** for each complete sequence P→AP→P. It contains one dwell of each kind. If both rates equal $g$, a cycle lasts $2/g$ on average, and the mean frequency is $f=g/2$. Each cycle contains two jumps, so a counter that registers every jump reads $2f=g$. This factor of two is a matter of convention; here $f$ always means cycles.

## 2. Two unequal rates

Let the escape rates from P and AP be $G_P$ and $G_{AP}$. Over $N$ cycles the elapsed time approaches $N(\tau_P+\tau_{AP})$ when $N$ is large, since independent dwells average to their means. Hence

$$f=\frac{1}{\tau_P+\tau_{AP}}=\frac{1}{1/G_P+1/G_{AP}}=\frac{G_PG_{AP}}{G_P+G_{AP}} .\tag{1}$$

The same result follows from the occupation probabilities $p_P$ and $p_{AP}$. In the steady state, as many jumps per second leave P as leave AP, and each of these numbers is the cycle frequency:

$$f=p_PG_P=p_{AP}G_{AP},\qquad p_P+p_{AP}=1 .\tag{2}$$

Inserting $p_P=f/G_P$ and $p_{AP}=f/G_{AP}$ into the second relation returns equation (1).

Test this on a limit. If $G_P\to\infty$ at fixed $G_{AP}$, the P dwell vanishes and $f\to G_{AP}$. Making the fast escape still faster then gains nothing, because the slow escape sets the pace.

## 3. A current on the symmetric junction

Now let a steady current $I$ multiply the two rates by opposite exponentials. Take positive current to be the direction that shortens the P dwell. For a junction whose rates are equal at zero current,

$$G_P=g\,e^{I/I_s},\qquad G_{AP}=g\,e^{-I/I_s},$$

where $I_s$ is the current that changes each rate by a factor $e$. In the product the exponentials cancel, $G_PG_{AP}=g^2$. In the sum they do not:

$$G_P+G_{AP}=g\left(e^{I/I_s}+e^{-I/I_s}\right)=2g\cosh\frac{I}{I_s}.$$

Equation (1) gives

$$f=\frac{g^2}{2g\cosh(I/I_s)}=\frac g2\,\mathrm{sech}\frac{I}{I_s}.$$

At zero current this returns $g/2$, as in section 1. Reversing the current exchanges the roles of the two states and leaves $f$ unchanged, as the symmetry of this junction requires.

## 4. A junction that is unbalanced at zero current

A stray magnetic field from the fixed layer can favour one state. Let the zero-current rates be $G_{P0}$ and $G_{AP0}$, so that

$$G_P=G_{P0}\,e^{I/I_s},\qquad G_{AP}=G_{AP0}\,e^{-I/I_s}.\tag{3}$$

The product is still independent of current, and its square root defines

$$g=\sqrt{G_{P0}G_{AP0}} .$$

The balance current $I_0$ is the current at which the rates are equal:

$$G_{P0}e^{I_0/I_s}=G_{AP0}e^{-I_0/I_s}
\;\Rightarrow\; e^{2I_0/I_s}=\frac{G_{AP0}}{G_{P0}}
\;\Rightarrow\; I_0=\frac{I_s}{2}\ln\frac{G_{AP0}}{G_{P0}} .$$

If P is the longer-lived state at zero current, then $G_{P0}<G_{AP0}$ and $I_0>0$: a positive current is needed to weaken P. At balance the two equal rates have the product $g^2$, so each equals $g$. Measured from there, with

$$x=\frac{I-I_0}{I_s},\qquad G_P=g\,e^{x},\qquad G_{AP}=g\,e^{-x},$$

the algebra of section 3 applies again, and

$$\boxed{\,f(I)=\frac g2\,\mathrm{sech}\frac{I-I_0}{I_s}\,}\tag{4}$$

The assumptions are two states, a steady current, a record much longer than the dwells, no missed jumps, and exponents that are equal and opposite.

**Near balance.** Since $\cosh x\simeq1+x^2/2$, the frequency is $f\simeq(g/2)(1-x^2/2)$. A small current error at the peak changes it in second order.

**Far from balance.** For $|x|\gg1$, $\cosh x\simeq e^{|x|}/2$ and $f\simeq g\,e^{-|x|}$, which is the slower of the two escape rates. This is the limit found in section 2.

**Width.** Half the peak value requires $\cosh x=2$. The full width at half maximum is therefore $2I_s\,\mathrm{arccosh}\,2=2.634\,I_s$.

**Steepest tuning.** The slope is $df/dI=-(g/2I_s)\,\mathrm{sech}\,x\tanh x$. Writing $\mathrm{sech}\,x\tanh x=\sinh x/(1+\sinh^2x)$ shows that its size is greatest at $\sinh x=\pm1$, where this fraction is $\pm1/2$ and $|df/dI|=g/(4I_s)$.

**Occupation.** From equation (2), $p_{AP}=f/G_{AP}$, so

$$p_{AP}=\frac{g/(2\cosh x)}{g\,e^{-x}}=\frac{e^x}{e^x+e^{-x}}=\frac{1+\tanh x}{2}.$$

Multiplying the two expressions for $f$ in equation (2) gives $f^2=G_PG_{AP}\,p_Pp_{AP}$, or

$$f=g\sqrt{p_{AP}(1-p_{AP})} .$$

This relation contains neither $I_0$ nor $I_s$, only $g$, which is twice the peak frequency. Measured frequencies and time fractions can therefore show whether the product of the two rates is constant, without a current calibration.

## 5. Numbers for one junction

Choose zero-current dwells of 4 ms in P and 1 ms in AP, and $I_s=1$ µA. The rates are 250 and 1000 s⁻¹, so

$$g=\sqrt{250\times1000}\ \mathrm{s^{-1}}=500\ \mathrm{s^{-1}},\qquad
I_0=\tfrac12(1\ \text{µA})\ln4=0.693\ \text{µA}.$$

The peak is 250 cycles per second, or 500 jumps per second, and each state then lasts 2 ms on average. The half-maximum currents are $0.693\pm1.317$ µA, that is $-0.624$ and $2.010$ µA. The steepest slope is $500/4=125$ Hz/µA.

At zero current $x=-\ln2$, so $\cosh x=(2+\tfrac12)/2=1.25$ and $f=250/1.25=200$ Hz. The dwells give the same number directly: $1/(4\ \mathrm{ms}+1\ \mathrm{ms})=200$ Hz. At 1 µA the occupation is $p_{AP}=0.649$, and $500\sqrt{0.649\times0.351}=239$ Hz agrees with the sech curve.

Equation (4) was also tested against simulated records, built from random exponential dwells and long enough for about $10^5$ cycles each. At seven currents from $-2$ to 3 µA, the largest difference was 0.4 % of the sech value, at 1 µA. Such a difference is expected from chance. If a cycle has mean duration $\mu$ and standard deviation $\sigma$, then $N$ cycles last $N\mu$ with a scatter $\sqrt N\sigma$, so the count in a fixed record scatters by a fraction $\sigma/(\mu\sqrt N)$. Here $\sigma^2=\tau_P^2+\tau_{AP}^2<\mu^2$, so this fraction is below about 0.3 %. The observed difference is less than twice that bound. The full set of values is in the numerical output.

## 6. Unequal slopes: the peak leaves balance

The product $G_PG_{AP}$ was constant because the exponents were equal and opposite. Relax this condition and let

$$G_P=G_{P0}e^{aI},\qquad G_{AP}=G_{AP0}e^{-bI},\qquad a,b>0 .$$

Balance now lies at $I_b=\ln(G_{AP0}/G_{P0})/(a+b)$. Let $G_b$ be the common rate there, and $y=I-I_b$. Then $G_P=G_be^{ay}$ and $G_{AP}=G_be^{-by}$. Their product is $G_b^2e^{(a-b)y}$. Taking the factor $e^{(a-b)y/2}$ out of their sum gives

$$G_P+G_{AP}=2G_b\,e^{(a-b)y/2}\cosh\frac{(a+b)y}{2},$$

and equation (1) becomes

$$f=\frac{G_b}{2}\,e^{(a-b)y/2}\,\mathrm{sech}\frac{(a+b)y}{2}.\tag{5}$$

The exponential factor skews the curve. To find the peak, minimize the cycle time:

$$\frac1f=\frac{e^{-ay}+e^{by}}{G_b},\qquad
-a\,e^{-ay}+b\,e^{by}=0
\;\Rightarrow\; y_{\rm peak}=\frac{\ln(a/b)}{a+b}.\tag{6}$$

The second derivative of the cycle time is positive, so this is its minimum. For $a=b=1/I_s$ the shift vanishes and equation (4) returns. In the opposite limit, $b\to0$ at fixed $a$, the peak moves off to infinity: the current no longer slows the AP escape, and $f$ rises steadily towards $G_{AP0}$.

A voltage across the barrier can produce unequal slopes by changing the magnetic anisotropy. In a linear model, a voltage $V$ lowers both energy barriers by $\xi AV/d$, where $A$ is the junction area, $d$ the thickness of the insulator and $\xi$ the voltage-control coefficient. Take a diameter of 50 nm, $d=1$ nm, a rough $\xi=30$ fJ/(V m) and 300 K. The change is then 14.2 $kT$ per volt. Reversing the current reverses both the torque and the voltage, so the relative sign of their effects is set by the materials. Here positive current is assumed to lower the barriers; with the opposite sign, the changes in $f$ found below at the half-maximum currents would also change sign.

A resistance-area product of 5 Ω µm² gives 2.55 kΩ in P. With a magnetoresistance of 100 %, the AP resistance is 5.09 kΩ. These resistances are held independent of voltage. The same current thus produces different voltages in the two states. As an estimate, keep the voltage of the state being left throughout the escape, although the resistance changes as the moment turns. Then

$$a=1+14.2\times0.00255=1.036\ \text{µA}^{-1},$$
$$b=1-14.2\times0.00509=0.928\ \text{µA}^{-1}.$$

The voltage effect adds to the torque effect in the P escape and opposes it in the AP escape, hence the two signs. Equation (6) places the peak $\ln(1.036/0.928)/1.964=0.056$ µA above balance. A numerical search for the maximum confirmed this shift, with balance at 0.706 µA and the peak at 0.762 µA.

The shift is small, but the change in height is larger on one side. Relative to equation (4) at the same current, $f$ changes by $+15$ % at the upper half-maximum current and by $-2$ % at the lower one. At the upper one the slow process is the escape from AP, whose voltage is the larger. At the lower one it is the escape from P, where both the current and the resistance are smaller.

## 7. Where the opposite exponentials come from

The rates in equation (3) can be obtained from a simple magnetic model. Treat the free layer as one rigid magnetic moment with its easy axis perpendicular to the film, and let $z=\cos\theta$ be the moment's component along that axis. P is near $z=-1$ and AP near $z=+1$. The anisotropy energy is $-\Delta z^2$ in units of $kT$.

For a spin polarization $\hat{\mathbf z}$, the spin torque is proportional to $\mathbf m\times(\mathbf m\times\hat{\mathbf z})$, where $\mathbf m$ is the unit vector along the moment. The $z$ component of this product is $z^2-1$. Apart from its sign, which the current direction sets, the torque drives $z$ at a rate proportional to $1-z^2$. Damping in a field along the axis does the same. Both can therefore be included as a linear tilt of an effective potential,

$$U(z)=-\Delta z^2-xz ,$$

with $x$ linear in current. Here the factor that multiplies $\mathbf m\times(\mathbf m\times\hat{\mathbf z})$, per unit current, is taken to be the same at all angles, a simplification that section 8 examines for a tunnel junction. Precession about the axis leaves $z$ unchanged.

On the unit sphere, let $p(z)$ be the probability density in $z$, so that the density per unit area is $p/2\pi$. Thermal diffusion across a circle of latitude, of length $2\pi\sin\theta$, carries a flux $-D(1-z^2)\,dp/dz$ towards increasing $z$. One factor $\sin\theta$ comes from the length of the circle and one from converting $d/d\theta$ to $d/dz$. With the drift included,

$$J=-D(1-z^2)\left(\frac{dp}{dz}+p\frac{dU}{dz}\right)
=-D(1-z^2)\,e^{-U}\frac{d}{dz}\left(e^{U}p\right).$$

The stationary density without net flux is $e^{-U}/Z$, where $Z=\int_{-1}^{1}e^{-U}dz$.

To count cycles, register AP when $z$ reaches $+c$ and P when it reaches $-c$. Split the stationary density into $p_1+p_2$, where $p_1$ belongs to moments that last touched $-c$ and $p_2$ to those that last touched $+c$. Between the thresholds $p_1$ carries the flux $f$ upwards, and $p_2$ carries the same flux downwards. At $+c$ a moment changes class, so $p_1(c)=0$. Likewise $p_2(-c)=0$, which makes $p_1(-c)=e^{-U(-c)}/Z$. Setting $J=f$ for $p_1$ and integrating from $-c$ to $c$,

$$0-\frac1Z=-\frac fD\int_{-c}^{c}\frac{e^{U}}{1-z^2}\,dz
\;\Rightarrow\;
\frac1f=\frac ZD\int_{-c}^{c}\frac{e^{U}}{1-z^2}\,dz .\tag{7}$$

For a high barrier, $\Delta\gg1$, both integrals simplify. The populations lie close to the poles, where the exponent $\Delta z^2+xz$ falls inwards with slopes $2\Delta\pm x$:

$$Z\simeq e^{\Delta}\left[\frac{e^{x}}{2\Delta+x}+\frac{e^{-x}}{2\Delta-x}\right].$$

The other integral comes from the barrier top at $z=-x/2\Delta$. It is a Gaussian integral, close to $\sqrt{\pi/\Delta}\;e^{x^2/4\Delta}$. When $|x|\ll2\Delta$ and $x^2\ll4\Delta$, the first expression becomes $e^\Delta\cosh x/\Delta$ and the second becomes constant. Then $f\propto\mathrm{sech}\,x$, as in equation (4).

The barrier heights show the same limit. From P and from AP they are

$$\Delta\mp x+\frac{x^2}{4\Delta}.$$

The linear parts are opposite and give the opposite exponentials. The quadratic part slows both escapes. The simple law omits it, together with the dependence of the slopes at the poles on $x$.

For the example, take a rough attempt time of 1 ns in $g=e^{-\Delta}/(1\ \mathrm{ns})$. With $1/g=2$ ms this gives $\Delta=\ln(2\times10^6)=14.5$. Equation (7) with $c=0.8$, normalized to its value at balance, differs from $\mathrm{sech}\,x$ by $+0.9$ % at half maximum and by $-6$ % at $x=3$. The near agreement at half maximum comes from two opposing corrections: the quadratic barrier term lowers $f$ by 3 %, and the altered slopes at the poles raise it by 4 %. At $x=3$ the barrier term is the larger. Doubling $\Delta$ reduces the difference there to $-3$ %, consistent with the high-barrier limit.

## 8. Beside a real junction

The dimensions, resistances and $I_s$ are round values in the rough range of small perpendicular CoFeB/MgO junctions. Millisecond dwells are one choice within a very wide range, because the dwell depends exponentially on the barrier. Ambient temperature therefore matters most for the height of the curve. With the barrier energy and attempt time held fixed, warming from 300 to 310 K lowers $\Delta$ by $14.5\times10/310=0.47$ and multiplies the peak frequency by $e^{0.47}=1.6$. If the current that removes the barrier, which lies $2\Delta I_s$ from balance in the model of section 7, is also fixed, $I_s$ grows by 3 %. Equation (4) survives at each temperature, but with different parameters.

At fixed temperature, the assumption that costs most among those sized here is that of equal and opposite slopes. In the estimate of section 6, the voltage effect on the anisotropy raises the upper half-maximum value by 15 %. This is on the high side, because the AP resistance falls as the moment turns towards the barrier top. The torque itself can cost more. In a tunnel junction it roughly follows the voltage, so at fixed current it grows with the resistance, which here doubles from P to AP. If the conductance is linear in $z$, integrating the resistance from each pole to $z=0$, close to the top of a high barrier, gives approximate slopes in the ratio $a:b=\ln(4/3):\ln(3/2)$. With a mean slope of 1 µA⁻¹ they are 0.83 and 1.17 µA⁻¹, and with the same zero-current dwells equation (1) gives 89 Hz at 2.01 µA instead of 125 Hz. The slopes of a real junction should therefore be measured separately. Equation (5) applies if they differ but each stays constant over the current range in use; otherwise the measured mean dwells can be put directly into equation (1).

Self-heating and missed dwells change the frequency less at that current. The AP state dissipates $(2.01\ \text{µA})^2\times5.09\ \text{kΩ}=0.021$ µW. A rough thermal resistance of 1 K/µW turns this into 0.02 K and changes the rates by 0.1 %. The barrier field is 0.1 MV/cm, against a rough breakdown field of 10 MV/cm. A readout that needs 10 µs would miss about 1.8 % of the P dwells there, and 0.5 % of all dwells at balance. Each missed dwell merges its two neighbours and removes a whole cycle from the count, so the counted frequency falls by about 2 % at that current and by about 1 % at balance. A real free layer may also reverse non-uniformly, which the rigid moment excludes; that effect has not been sized. Equation (4) still applies to such a layer if its two measured mean dwells follow opposite exponentials over the current range in use.

## Table of computed values

```
INPUTS
zero-current dwells P, AP: 4.0, 1.0 ms
current scale I_s: 1.00 uA; temperature: 300 K
diameter: 50 nm; barrier: 1.0 nm
resistance-area product: 5.0 ohm um^2; TMR: 100 %
TUNING CURVE
I(uA)  P dwell(ms)  AP dwell(ms)  f sech(Hz)  f simulated(Hz)  p_AP
-2.000     29.556        0.135        33.68          33.70     0.0046
-1.000     10.873        0.368        88.96          89.10     0.0327
 0.000      4.000        1.000       200.00         200.31     0.2000
 0.693      2.000        2.000       250.00         250.06     0.5000
 1.000      1.472        2.718       238.67         237.68     0.6488
 2.000      0.541        7.389       126.10         126.27     0.9317
 3.000      0.199       20.086        49.30          49.25     0.9902
PEAK AND WIDTH
g: 500.0 1/s; dwell of each state at balance: 2.000 ms
balance current I_0: 0.6931 uA; numerical peak: 0.6931 uA
peak: 250.00 cycles/s = 500.00 jumps/s
half-maximum currents: -0.6238 and 2.0101 uA
arccosh 2: 1.3170; full width: 2.6339 uA
f / slower escape rate at I_0 + 3 I_s: 0.9975
NEGLECTED: VOLTAGE CONTROL OF ANISOTROPY
coefficient (rough): 30 fJ/(V m)
resistances P, AP: 2.55, 5.09 kohm
barrier change per volt: 14.22 kT/V
slopes a, b: 1.0362, 0.9276 1/uA
balance: 0.7059 uA; peak: 0.7623 uA, 260.2 Hz
peak minus balance: 0.0564 uA
change of f at lower half-maximum current: -2.4 %
change of f at upper half-maximum current: +15.1 %
NEGLECTED: AMBIENT TEMPERATURE
attempt time (rough): 1 ns; barrier at balance: 14.51 kT
at 310 K: peak times 1.597, I_s times 1.033
NEGLECTED: MACROSPIN DEPARTURE FROM PURE EXPONENTIALS
thresholds: z = -0.8 and +0.8
at half maximum: +0.87 %
at x = 3: -6.11 %; with doubled barrier: -2.82 %
NEGLECTED: SMALLER EFFECTS (upper half-maximum current, AP state)
thermal resistance (rough): 1.0 K/uW
heating: 0.0206 K; rate change: 0.100 %
voltage: 10.24 mV; barrier field: 0.102 MV/cm
breakdown field (rough): 10 MV/cm
dwells shorter than 10 us: at balance 0.50 %
same, P dwells at upper half maximum: 1.85 %
```
